**Radial Dirac equations tested against the full Dirac operator**

For $\psi=(P\,\Omega_{\kappa m},\,iQ\,\Omega_{-\kappa m})/r$ in a spherical potential energy $V(r)$, the Dirac equation reduces to $P'+\kappa P/r=(E-V+2c^2)Q/c$ and $Q'-\kappa Q/r=-(E-V)P/c$. Here $P$ and $Q$ are the radial functions, $\Omega_{\kappa m}$ are spherical spinors, $\kappa$ labels $l$ and $j$, and $E$ is the energy without the rest energy, in atomic units. The program applies the Cartesian Dirac operator, by finite differences, to the ansatz with functions that are not solutions, and asserts agreement with the radial expressions for all $m$ with $|\kappa|\le3$; the largest difference is $3.3\times10^{-11}$ atomic units. It also asserts the radial form of $\boldsymbol\sigma\cdot\mathbf p$, the two angular identities and the reduction of the norm to radial integrals. For a one-electron tin ion with a point nucleus it asserts that the closed-form state with $\kappa=-1$ solves the full equation, and prints its energy, $-35228.57$ eV. For a Gaussian well it asserts that the shifts of the two p levels from the Schrödinger level fall by a factor within 2 percent of 9 when $c$ is tripled; the output shows 8.999 and 8.998.

## Numerical verification

```python
"""Radial Dirac equations from the central-field ansatz.

Result under test (atomic units, rest energy subtracted, W = E + c^2):
    psi = (P Omega(kappa), i Q Omega(-kappa)) / r   solves
    (c alpha.p + beta c^2 + V) psi = W psi   exactly when
    P' + kappa P/r =  (E - V + 2 c^2) Q / c
    Q' - kappa Q/r = -(E - V) P / c
P, Q: radial functions; Omega: spherical spinors; V(r): potential energy;
kappa = -(l+1) for j = l+1/2 and kappa = l for j = l-1/2.
m2 denotes twice the magnetic quantum number of the spinor.
"""
from functools import lru_cache
from math import factorial, pi, sqrt

import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lpmv
from sympy import Rational
from sympy.physics.quantum.cg import CG

C = physical_constants["inverse fine-structure constant"][0]
HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10      # angstrom

SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ALPHA = np.array([np.kron([[0, 1], [1, 0]], s) for s in SIGMA])
BETA = np.diag([1.0, 1.0, -1.0, -1.0])


# ---------- spherical spinors from their definition ----------
@lru_cache(maxsize=None)
def clebsch(l, ml, s2, j2, m2):
    if abs(ml) > l:
        return 0.0
    return float(CG(l, ml, Rational(1, 2), Rational(s2, 2),
                    Rational(j2, 2), Rational(m2, 2)).doit())


def radius(x):
    return np.sqrt((x**2).sum(axis=0))


def harmonic(l, m, x):
    if abs(m) > l:
        return 0j * x[0]
    a = abs(m)
    norm = sqrt((2*l + 1) / (4*pi) * factorial(l - a) / factorial(l + a))
    phase = np.exp(1j * a * np.arctan2(x[1], x[0]))
    value = norm * lpmv(a, l, x[2] / radius(x)) * phase
    return value if m >= 0 else (-1)**a * np.conj(value)


def omega(kappa, m2, x):
    l = kappa if kappa > 0 else -kappa - 1
    return np.array([clebsch(l, (m2 - s2)//2, s2, 2*abs(kappa) - 1, m2)
                     * harmonic(l, (m2 - s2)//2, x) for s2 in (1, -1)])


def four_spinor(kappa, m2, P, Q):
    def psi(x):
        r = radius(x)
        return np.concatenate([P(r) * omega(kappa, m2, x),
                               1j * Q(r) * omega(-kappa, m2, x)]) / r
    return psi


# ---------- sixth-order central differences ----------
def derivative(f, x, h):
    weights = ((1, 3/4), (2, -3/20), (3, 1/60))
    return sum(w * (f(x + k*h) - f(x - k*h)) for k, w in weights) / h


def gradient(field, x):
    h = 0.004 * radius(x)
    return np.array([derivative(lambda s: field(x + s*e), 0.0, h)
                     for e in np.eye(3)])


def contract(matrices, vectors):
    return sum(a @ v for a, v in zip(matrices, vectors))


def sigma_L(field, x):
    g = gradient(field, x)
    L = -1j * np.array([x[1]*g[2] - x[2]*g[1],
                        x[2]*g[0] - x[0]*g[2],
                        x[0]*g[1] - x[1]*g[0]])
    return contract(SIGMA, L)


def dirac_residual(psi, x, V, W):
    kinetic = -1j * C * contract(ALPHA, gradient(psi, x))
    return kinetic + (C**2 * BETA + (V - W) * np.eye(4)) @ psi(x)


points = [np.array(p) for p in
          ([0.6, -0.5, 0.7], [-0.8, 0.4, -0.3], [0.3, 0.9, 0.5])]
states = [(k, m2) for k in (-3, -2, -1, 1, 2, 3)
          for m2 in range(1 - 2*abs(k), 2*abs(k), 2)]


# ---------- sigma.p in radial form, on a spinor without symmetry ----------
def generic(x):
    return np.array([np.exp(-0.3*x[0]**2) + 1j*x[1]*x[2],
                     x[0]*x[2] - 0.5j*np.sin(x[1])])


for x in points:
    r = radius(x)
    sigma_r = np.einsum("k,kij->ij", x / r, SIGMA)
    along_ray = derivative(lambda s: generic(s * x / r), r, 0.004)
    direct = -1j * contract(SIGMA, gradient(generic, x))
    radial = -1j * sigma_r @ (along_ray - sigma_L(generic, x) / r)
    assert np.abs(direct - radial).max() < 1e-9

# ---------- angular identities ----------
for kappa, m2 in states:
    for x in points:
        value = omega(kappa, m2, x)
        sigma_r = np.einsum("k,kij->ij", x / radius(x), SIGMA)
        turned = sigma_L(lambda y: omega(kappa, m2, y), x)
        assert np.abs(turned + (kappa + 1) * value).max() < 1e-8
        assert np.abs(sigma_r @ value + omega(-kappa, m2, x)).max() < 1e-12


# ---------- full operator on the ansatz, arbitrary P, Q, V, E ----------
def P_trial(r):
    return r**1.5 * (1 + 0.4*r) * np.exp(-0.7*r)


def Q_trial(r):
    return r**1.2 * np.cos(r) * np.exp(-0.5*r)


E_trial = -1.7
largest_error = 0.0
for kappa, m2 in states:
    psi = four_spinor(kappa, m2, P_trial, Q_trial)
    for x in points:
        r = radius(x)
        V = -3 * np.exp(-0.2*r) / r
        P, Q = P_trial(r), Q_trial(r)
        dP, dQ = (derivative(f, r, 0.004) for f in (P_trial, Q_trial))
        upper = (V - E_trial)*P - C*(dQ - kappa*Q/r)
        lower = C*(dP + kappa*P/r) - (E_trial - V + 2*C**2)*Q
        expected = np.concatenate([upper * omega(kappa, m2, x),
                                   1j * lower * omega(-kappa, m2, x)]) / r
        found = dirac_residual(psi, x, V, E_trial + C**2)
        largest_error = max(largest_error, np.abs(found - expected).max())
assert largest_error < 1e-6


# ---------- norm in three dimensions against the radial integrals ----------
def norms_3d(psi, r_max):
    t, wt = np.polynomial.legendre.leggauss(200)
    u, wu = np.polynomial.legendre.leggauss(12)
    phi = 2*pi*np.arange(12)/12
    r, z, f = np.meshgrid(r_max*(t + 1)/2, u, phi, indexing="ij")
    s = np.sqrt(1 - z**2)
    density = np.abs(psi(np.array([r*s*np.cos(f), r*s*np.sin(f), r*z])))**2
    weight = (wt*r_max/2)[:, None, None] * wu[None, :, None] * 2*pi/12 * r**2
    return ((density[:2].sum(axis=0) * weight).sum(),
            (density[2:].sum(axis=0) * weight).sum())


for kappa, m2 in ((-1, 1), (2, -1), (-3, 3)):
    pair = norms_3d(four_spinor(kappa, m2, P_trial, Q_trial), 30.0)
    for value, f in zip(pair, (P_trial, Q_trial)):
        exact = quad(lambda r: f(r)**2, 0, 30, limit=300)[0]
        assert abs(value/exact - 1) < 1e-6

# ---------- one-electron tin ion, kappa = -1, point nucleus ----------
Z = 50
g = sqrt(1 - (Z/C)**2)
t_ratio = -C*(1 - g)/Z
E_1s = C**2*(g - 1)


def P_1s(r):
    return r**g * np.exp(-Z*r)


def Q_1s(r):
    return t_ratio * P_1s(r)


psi_1s = four_spinor(-1, 1, P_1s, Q_1s)
for x in points:
    y = x / Z
    res = dirac_residual(psi_1s, y, -Z/radius(y), E_1s + C**2)
    assert np.abs(res).max() < 1e-7*abs(E_1s)*np.abs(psi_1s(y)).max()
big_c = 100*C
assert abs(big_c**2*(sqrt(1 - (Z/big_c)**2) - 1)/(-Z**2/2) - 1) < 1e-5
up, low = norms_3d(psi_1s, 25/Z)
lower_weight = low/(up + low)
assert abs(lower_weight - (1 - g)/2) < 1e-8

mc2 = C**2*HARTREE
hbar_c = C*HARTREE*BOHR
E_eV = E_1s*HARTREE
print(f"hbar c = {hbar_c:.3f} eV angstrom")
print(f"rest energy m c^2 = {mc2:.1f} eV")
print(f"shift 2 m c^2 = {2*mc2:.1f} eV")
print(f"c = {C:.6f} atomic units")
print(f"TIN ION, Z = {Z}, kappa = -1")
print(f"exponent g = {g:.6f}")
print(f"decay constant Z/a0 = {Z/BOHR:.4f} 1/angstrom")
print(f"exact Q/P = {t_ratio:.6f}")
print(f"E = {E_eV:.2f} eV")
print(f"E = {E_1s:.4f} hartree")
print(f"W = E + m c^2 = {E_eV + mc2:.1f} eV")
print(f"nonrelativistic E = {-Z**2/2*HARTREE:.2f} eV")
print(f"E minus nonrelativistic E = {(E_1s + Z**2/2)*HARTREE:.2f} eV")
print(f"weight of lower component = {lower_weight:.6f}")

for r_A in (0.01, 0.001):
    r = r_A/BOHR
    V_eV = -Z*HARTREE/r
    slope_P = derivative(P_1s, r, 0.004*r)/P_1s(r)/BOHR
    slope_Q = derivative(Q_1s, r, 0.004*r)/Q_1s(r)/BOHR
    left_P, left_Q = slope_P - 1/r_A, slope_Q + 1/r_A
    right_P = (E_eV - V_eV + 2*mc2)/hbar_c*t_ratio
    right_Q = -(E_eV - V_eV)/hbar_c/t_ratio
    assert abs(left_P/right_P - 1) < 1e-8
    assert abs(left_Q/right_Q - 1) < 1e-8
    approx = left_P*hbar_c/(2*mc2)
    print(f"AT r = {r_A} angstrom")
    print(f"  V = {V_eV:.1f} eV")
    print(f"  E - V = {E_eV - V_eV:.1f} eV")
    print(f"  E - V + 2 m c^2 = {E_eV - V_eV + 2*mc2:.1f} eV")
    print(f"  P'/P = Q'/Q = {slope_P:.4f} 1/angstrom")
    print(f"  first equation over P, left = {left_P:.4f} 1/angstrom")
    print(f"  first equation over P, right = {right_P:.4f} 1/angstrom")
    print(f"  second equation over Q, left = {left_Q:.4f} 1/angstrom")
    print(f"  second equation over Q, right = {right_Q:.4f} 1/angstrom")
    print(f"  Q/P with E - V neglected beside 2 m c^2 = {approx:.6f}")
    print(f"  approximate over exact Q/P = {approx/t_ratio:.4f}")

# ---------- nonrelativistic limit in a Gaussian well ----------
depth_eV, width_A = 600.0, 0.5
depth, width, r_end = depth_eV/HARTREE, width_A/BOHR, 6.0


def well(r):
    return -depth*np.exp(-(r/width)**2)


def schroedinger_level(l, n=60):
    """Lowest level by Chebyshev collocation with P = 0 at both ends."""
    k = np.arange(n + 1)
    x = np.cos(pi*k/n)
    w = np.where((k == 0) | (k == n), 2.0, 1.0)*(-1.0)**k
    D = np.outer(w, 1/w)/(x[:, None] - x[None, :] + np.eye(n + 1))
    D = (D - np.diag(D.sum(axis=1)))*2/r_end
    r = (r_end*(1 + x)/2)[1:-1]
    H = -0.5*(D @ D)[1:-1, 1:-1] + np.diag(l*(l + 1)/(2*r**2) + well(r))
    return np.linalg.eigvals(H).real.min()


def dirac_level(kappa, c, guess):
    """Lowest level by integrating the radial pair from both ends."""
    def mismatch(E):
        def rhs(r, y):
            e = E - well(r)
            return [-kappa/r*y[0] + (e + 2*c*c)/c*y[1],
                    kappa/r*y[1] - e/c*y[0]]
        r0, e0 = 1e-3, E - well(0.0)
        if kappa < 0:
            q0 = -e0*r0/(c*(1 - 2*kappa))
        else:
            q0 = c*(2*kappa + 1)/(r0*(e0 + 2*c*c))
        ratios = []
        for start, q in ((r0, q0), (r_end, -sqrt(-E/(E + 2*c*c)))):
            sol = solve_ivp(rhs, (start, width), [1.0, q], method="DOP853",
                            rtol=1e-10, atol=1e-14)
            assert sol.success
            ratios.append(sol.y[1, -1]/sol.y[0, -1])
        return ratios[0] - ratios[1]
    return brentq(mismatch, guess - 0.05, guess + 0.05, xtol=1e-11)


E_p = schroedinger_level(1)
print(f"GAUSSIAN WELL, depth {depth_eV:.0f} eV, width {width_A} angstrom")
print(f"Schroedinger p level = {E_p*HARTREE:.4f} eV")
for kappa in (-2, 1):
    E_c, E_3c = (dirac_level(kappa, f*C, E_p) for f in (1, 3))
    quotient = (E_c - E_p)/(E_3c - E_p)
    assert abs(quotient/9 - 1) < 0.02
    print(f"kappa = {kappa:+d}: Dirac level at c = {E_c*HARTREE:.4f} eV")
    print(f"  minus Schroedinger, at c = {(E_c - E_p)*HARTREE:.5f} eV")
    print(f"  minus Schroedinger, at 3c = {(E_3c - E_p)*HARTREE:.5f} eV")
    print(f"  quotient of the two differences = {quotient:.3f}")

print(f"largest error, full operator on ansatz = {largest_error:.1e} a.u.")
print("all tests passed")
```

Running it gives:

```
hbar c = 1973.270 eV angstrom
rest energy m c^2 = 510999.0 eV
shift 2 m c^2 = 1021997.9 eV
c = 137.035999 atomic units
TIN ION, Z = 50, kappa = -1
exponent g = 0.931059
decay constant Z/a0 = 94.4863 1/angstrom
exact Q/P = -0.188947
E = -35228.57 eV
E = -1294.6261 hartree
W = E + m c^2 = 475770.4 eV
nonrelativistic E = -34014.23 eV
E minus nonrelativistic E = -1214.34 eV
weight of lower component = 0.034470
AT r = 0.01 angstrom
  V = -71998.2 eV
  E - V = 36769.7 eV
  E - V + 2 m c^2 = 1058767.6 eV
  P'/P = Q'/Q = -1.3804 1/angstrom
  first equation over P, left = -101.3804 1/angstrom
  first equation over P, right = -101.3804 1/angstrom
  second equation over Q, left = 98.6196 1/angstrom
  second equation over Q, right = 98.6196 1/angstrom
  Q/P with E - V neglected beside 2 m c^2 = -0.195745
  approximate over exact Q/P = 1.0360
AT r = 0.001 angstrom
  V = -719982.3 eV
  E - V = 684753.7 eV
  E - V + 2 m c^2 = 1706751.6 eV
  P'/P = Q'/Q = 836.5731 1/angstrom
  first equation over P, left = -163.4269 1/angstrom
  first equation over P, right = -163.4269 1/angstrom
  second equation over Q, left = 1836.5731 1/angstrom
  second equation over Q, right = 1836.5731 1/angstrom
  Q/P with E - V neglected beside 2 m c^2 = -0.315544
  approximate over exact Q/P = 1.6700
GAUSSIAN WELL, depth 600 eV, width 0.5 angstrom
Schroedinger p level = -193.6972 eV
kappa = -2: Dirac level at c = -193.7151 eV
  minus Schroedinger, at c = -0.01790 eV
  minus Schroedinger, at 3c = -0.00199 eV
  quotient of the two differences = 8.999
kappa = +1: Dirac level at c = -193.7470 eV
  minus Schroedinger, at c = -0.04987 eV
  minus Schroedinger, at 3c = -0.00554 eV
  quotient of the two differences = 8.998
largest error, full operator on ansatz = 3.3e-11 a.u.
all tests passed
```
